# Polarity effect on intermetallic layer growth: a two-node model of Cu3Sn in a copper pillar microbump

A solder joint between two copper pillars has a Cu3Sn layer on each side. Under a steady current the two layers grow by different laws. One link between two nodes is enough to derive both laws in closed form.

## Geometry and signs

Electrons enter the joint at the cathode pillar and leave it at the anode pillar. In the anode layer they run from solder to copper. In the cathode layer they run from copper to solder.

The model rests on these premises:

- Tin is the mobile species in the layer. It travels from the solder face to the copper face and there forms new Cu3Sn.
- The solder touches the layer directly and supplies tin without forming or consuming Cu3Sn at that face. Neither tin nor copper runs out.
- The tin flux is the same at both faces at each instant, and reactions at the faces are fast enough to hold the chemical potentials there fixed.
- Temperature, resistivity and current density are uniform in the layer, and stress gradients are left out.
- The electron wind pushes tin along the electron flow with a force of magnitude

$$F = Z^* e \rho j .$$

Here $Z^*>0$ is the magnitude of the effective charge number, $e$ the elementary charge, $\rho$ the resistivity of the layer and $j$ the magnitude of the current density.

Let $s=+1$ denote the anode layer and $s=-1$ the cathode layer. Tin flux counts as positive from solder to copper, so the wind force on tin is $sF$.

## Two nodes and one link

The nodes are the two faces of the layer. The tin chemical potential is $\mu_S$ at the solder face and $\mu_C$ at the copper face, with $\Delta\mu=\mu_S-\mu_C>0$. The link between them has the length $x$, the layer thickness.

The mean force on a tin atom in the link is $\Delta\mu/x + sF$. By the Nernst–Einstein relation a tin atom with diffusivity $D$ drifts at $D/kT$ times this force. With $c$ tin atoms per volume the flux is

$$J = \frac{cD}{kT}\left(\frac{\Delta\mu}{x}+sF\right).$$

Each tin atom that arrives at the copper face adds the layer volume $1/c$. The thickness therefore grows at the rate $J/c$:

$$\frac{dx}{dt}=\frac{A}{x}+sB,\qquad A=\frac{D\,\Delta\mu}{kT},\qquad B=\frac{D Z^* e\rho j}{kT}.$$

The chemical term weakens as the layer thickens, while the wind term keeps its size. The two are equal in magnitude at

$$L=\frac{A}{B}=\frac{\Delta\mu}{Z^* e\rho j}.$$

At this thickness the work of the wind across the layer, $FL$, equals the chemical potential drop $\Delta\mu$. The diffusivity has cancelled.

The signs depend on which species moves. If copper were the mobile species and formed the layer at the solder face, its chemical flux would run from copper to solder. That is against the electrons at the anode and with them at the cathode, so the two growth laws would change places.

## Closed solution

Measure thickness in units of $L$ and time in units of $t^*=A/B^2$:

$$u=\frac{x}{L},\qquad \tau=\frac{t}{t^*},\qquad \frac{du}{d\tau}=\frac1u+s .$$

Separating the variables gives

$$d\tau=\frac{u\,du}{1+su}=\left(s-\frac{s}{1+su}\right)du .$$

For a layer that starts at zero thickness, integration gives $\tau=su-\ln(1+su)$, where $s^2=1$ was used. In the original variables:

**Anode layer**

$$t=\frac{x}{B}-\frac{A}{B^2}\ln\left(1+\frac{Bx}{A}\right)$$

**Cathode layer**

$$t=-\frac{x}{B}-\frac{A}{B^2}\ln\left(1-\frac{Bx}{A}\right),\qquad x<\frac AB$$

Both relations can be inverted. Write $w=1+su$. The solution then becomes $-w\,e^{-w}=-e^{-1-\tau}$, which the Lambert function solves:

$$u_{\text{cathode}}=1+W_0\left(-e^{-1-\tau}\right),\qquad u_{\text{anode}}=-1-W_{-1}\left(-e^{-1-\tau}\right).$$

The two polarities are the two real branches of one function.

## Three regimes

**Thin layer.** Expanding the logarithm gives $\tau=u^2/2-su^3/3+\dots$. The leading term is the parabolic law $x^2=2At$, the same for both polarities. Inverting to the next order gives

$$x=\sqrt{2At}+\frac{2s}{3}Bt+\dots$$

The early thickness difference between the anode and cathode layers is thus $\tfrac43Bt$. It is smaller than the $2Bt$ that the wind terms alone would add up to, because the thicker anode layer has a weaker chemical term.

**Thick anode layer.** For $x\gg L$ the rate tends to $B$, and growth becomes linear. The local growth exponent follows from the closed solution:

$$n=\frac{d\ln x}{d\ln t}=\frac{(1+u)\,[u-\ln(1+u)]}{u^2}.$$

It tends to $1/2$ for $u\to0$ and to 1 for $u\to\infty$. At $x=L$ it equals $2(1-\ln2)$, or 0.614. So $L$ marks the crossover from parabolic to linear growth.

**Cathode layer near its limit.** The closed solution can be rewritten as $1-u=e^{-u-\tau}$. As $u$ approaches 1, the remaining gap becomes

$$L-x\to L\,e^{-1-t/t^*}.$$

The layer approaches the limiting thickness $A/B$ exponentially. If the reaction can also run backwards, a cathode layer thicker than $L$ has a negative rate and shrinks towards the same limit.

## Numbers for a model layer

Take a temperature of 423 K and a current density of 10⁹ A/m². The layer parameters are assumed:

- effective charge number $Z^*$ = 25
- resistivity $\rho$ = 10⁻⁷ Ω m
- tin diffusivity $D$ = 10⁻¹⁷ m²/s
- chemical potential drop $\Delta\mu$ = 0.05 eV

The results below therefore belong to this model layer. The formulas give:

- wind force $F$ = 2.50 meV per µm
- parabolic coefficient $A$ = 1.37 × 10⁻¹⁷ m²/s
- wind rate $B$ = 59.3 nm per day
- crossover and limiting thickness $L$ = 20.0 µm
- time scale $t^*$ = 338 days

The next table lists the time needed to reach a given thickness. The column without current uses $x^2=2At$.

| $x/L$ | $x$ (µm) | Anode (days) | No current (days) | Cathode (days) |
|---|---|---|---|---|
| 0.1 | 2.00 | 1.58 | 1.69 | 1.81 |
| 0.5 | 10.0 | 31.9 | 42.2 | 65.2 |
| 0.9 | 18.0 | 87.1 | 137 | 473 |

In the first row the cathode layer needs 1.14 times as long as the anode layer. In the last row it needs 5.43 times as long.

The comparison can also be made at a fixed time. After 40 days the model gives:

- anode layer: 11.4 µm
- layer without current: 9.74 µm
- cathode layer: 8.23 µm

The anode layer is thicker than the cathode layer by 3.15 µm. The early-time formula $\tfrac43Bt$ gives 3.16 µm, which differs from this by 0.3 percent.

## Comparison with the general layer

The one-link model gives the whole layer a single diffusivity. A general layer has a diffusivity $D(y)$ that varies with the distance $y$ from the solder face. Keep $c$ uniform, as well as the other premises. The local flux is

$$J=\frac{cD(y)}{kT}\left(-\frac{d\mu}{dy}+sF\right).$$

Since $J$ is uniform, divide by $cD(y)/kT$ and integrate from face to face:

$$J\,\frac{kT}{c}\int_0^x\frac{dy}{D(y)}=\Delta\mu+sFx .$$

Two consequences follow.

**The growth law keeps its form if the profile scales with the layer.** Suppose $D$ depends on the relative position $z=y/x$ alone. The integral is then $x/D_h$, with the harmonic mean

$$\frac1{D_h}=\int_0^1\frac{dz}{D(z)} .$$

The general layer obeys $dx/dt=A/x+sB$ with $D_h$ in place of $D$. The one-link model reproduces its thickness at every time once it is given this diffusivity.

**The cathode limit does not depend on the profile.** The integral on the left is positive for any positive $D(y)$. The flux therefore vanishes at $x=\Delta\mu/F$ for $s=-1$, whether or not the profile scales with the layer.

As an example, let the diffusivity rise linearly from $D$ at the solder face to twice this value at the copper face. Then $D_h=D/\ln2$, which is 1.44 times $D$. Both $A$ and $B$ grow by this factor, and each time in the table shrinks by it. The limit $L$ stays at 20.0 µm.

## Using the result

For fixed material parameters and temperature, the product of current density and limiting thickness is constant:

$$jL=\frac{\Delta\mu}{Z^*e\rho}.$$

For the model layer it is 2.00 × 10⁴ A/m. To stop the cathode layer at 5 µm, the current density would have to be 4.00 × 10⁹ A/m².

Doubling the current density at constant temperature doubles $B$, halves $L$ and divides $t^*$ by four. It leaves $A$ unchanged, so the parabolic start is the same. What changes is the thickness at which the two polarities part: beyond it the anode layer tends to linear growth, while the cathode layer cannot grow past it.